# Oxygen vacancies below a metal gate: equilibrium density with dipole feedback: a numerical check

```python
"""Doubly charged oxygen vacancies in one plane below a metal gate.
Result under test:
    n = n_star * W0(x),  n_star = eps*kT/(4 e^2 d),
    x = (M/n_star)*exp(-g/kT),  work-function shift = (kT/2)*W0(x).
n: vacancies per area; M: oxygen sites per area; d: depth below the gate;
eps: permittivity; g: free energy of one isolated vacancy at that depth,
image energy included; W0: principal branch of the Lambert function.
Internal units: nm, eV, V, elementary charge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, lambertw

EPS0 = const.epsilon_0 / const.e * 1e-9       # e/(V nm)
KB = const.k / const.e                        # eV/K

# Round model parameters, rough values for a high-k gate stack
eps_r, depth, temperature = 20.0, 1.5, 1300.0
sites, g_far = 10.0, 0.15                     # nm^-2, eV (no image term)
film, interlayer, eps_inter = 3.0, 1.0, 3.9   # nm, nm, relative
eps, kT = eps_r * EPS0, KB * temperature


def image_energy(z):
    """Size of the image energy of charge 2e at distance z from the gate."""
    return 4.0 / (16.0 * np.pi * eps * z)


def lambert_density(g, thermal, feedback_depth):
    n_scale = eps * thermal / (4.0 * feedback_depth)
    return n_scale * lambertw(sites / n_scale * np.exp(-g / thermal)).real


g = g_far - image_energy(depth)
n_star = eps * kT / (4.0 * depth)
x_arg = sites / n_star * np.exp(-g / kT)
W = lambertw(x_arg).real
n = n_star * W
shift = 0.5 * kT * W

# Image energy from the work done against the image force
work = quad(lambda z: 4.0 / (4.0 * np.pi * eps * (2.0 * z)**2),
            depth, np.inf)[0]
assert abs(work / image_energy(depth) - 1.0) < 1e-6

# Finite-difference Poisson equation for a sheet of charge in the stack
h = 0.05
cells = np.r_[np.full(round(film / h), eps_r),
              np.full(round(interlayer / h), eps_inter)] * EPS0 / h
sheet_node = round(depth / h)


def sheet_potential(grounded):
    """Potential for one vacancy per nm^2, gate at zero potential."""
    size = len(cells) + 1
    matrix = np.zeros((size, size))
    for i, c in enumerate(cells):
        matrix[i, i] += c
        matrix[i + 1, i + 1] += c
        matrix[i, i + 1] -= c
        matrix[i + 1, i] -= c
    charge = np.zeros(size)
    charge[sheet_node] = 2.0
    last = size - 1 if grounded else size
    phi = np.zeros(size)
    phi[1:last] = np.linalg.solve(matrix[1:last, 1:last], charge[1:last])
    return phi


phi_open = sheet_potential(False)
phi_ground = sheet_potential(True)
unit_step = phi_open[sheet_node]
t_electrical = film + interlayer * eps_r / eps_inter
d_ground = depth * (1.0 - depth / t_electrical)
assert abs(phi_open[-1] * n / shift - 1.0) < 1e-8
assert abs(unit_step * n / shift - 1.0) < 1e-8
assert abs(phi_ground[sheet_node] / (2.0 * d_ground / eps) - 1.0) < 1e-8

# Plane integral of the interaction between two vacancies with images


def pair_ring(r, length, z):
    """2 pi r u(r)/kT, written without cancellation at large r."""
    s = np.sqrt(r * r + 4.0 * z * z)
    return 2.0 * np.pi * length * 4.0 * z * z / (s * (s + r))


coulomb_length = 4.0 / (4.0 * np.pi * eps * kT)
pair_area = quad(pair_ring, 0.0, np.inf, args=(coulomb_length, depth))[0]
assert abs(pair_area * n_star - 1.0) < 1e-6

# Direct minimization of the grand potential with the numerical field energy
unit_energy = 0.5 * np.sum(cells * np.diff(phi_open)**2)


def grand_potential(log_n):
    m = np.exp(log_n)
    return kT * m * (log_n - np.log(sites) - 1) + g * m + unit_energy * m * m


best = minimize_scalar(grand_potential, bounds=(-10.0, 1.0),
                       method="bounded", options={"xatol": 1e-10})
n_min = np.exp(best.x)
assert abs(n_min / n - 1.0) < 1e-5

# Responses from numerical roots of the equilibrium condition


def root_density(g_value, blocking=False):
    def balance(log_n):
        m = np.exp(log_n)
        free = sites - m if blocking else sites
        return log_n - np.log(free) + (g_value + 2 * unit_step * m) / kT
    return np.exp(brentq(balance, -60.0, np.log(0.99 * sites), xtol=1e-13))


dphi = 1e-3
n_up, n_down = root_density(g - 2 * dphi), root_density(g + 2 * dphi)
slope_num = 1.0 - unit_step * (n_up - n_down) / (2.0 * dphi)
assert abs(slope_num * (1.0 + W) - 1.0) < 1e-3
dlnp = 1e-3
p_slope = np.log(root_density(g + kT * dlnp / 2)
                 / root_density(g - kT * dlnp / 2)) / (2.0 * dlnp)
assert abs(p_slope * -2.0 * (1.0 + W) - 1.0) < 1e-3
assert abs(root_density(2.0) / (sites * np.exp(-2.0 / kT)) - 1.0) < 1e-3
x_large = 1e12
W_large = brentq(lambda w: w + np.log(w) - np.log(x_large), 1.0, 40.0)
assert abs((np.log(x_large) - np.log(np.log(x_large))) / W_large - 1) < 0.01

# Explicit sum over vacancy number in a finite patch, in the dilute limit:
# more sites and a higher free energy at the same non-interacting density.
# Every pair has the same mean-field energy, so correlations and interactions
# across the patch edge are not tested; an open patch has a larger variance.
patch, dilution = 1.0e4, 1000.0
site_count = sites * patch * dilution
number = np.arange(0, 5001, dtype=float)
log_weight = (gammaln(site_count + 1) - gammaln(site_count - number + 1)
              - gammaln(number + 1) - number * (g / kT + np.log(dilution))
              - number * (number - 1) * unit_step / (patch * kT))
weight = np.exp(log_weight - log_weight.max())
weight /= weight.sum()
mean_number = np.sum(weight * number)
variance = np.sum(weight * (number - mean_number)**2)
assert abs(mean_number / (patch * n) - 1.0) < 3e-3   # finite patch
assert abs(variance * (1.0 + W) / (patch * n) - 1.0) < 1e-2

# Grand-canonical Monte Carlo with discrete vacancies and their images


def discrete_density(activity, length, z, side, start, steps, seed):
    rng = np.random.default_rng(seed)
    area, cut2 = side * side, (side / 2.0)**2
    tail = quad(pair_ring, side / 2.0, np.inf, args=(length, z))[0] / area
    pos = np.zeros((2, 5000))
    count = start
    pos[:, :count] = rng.random((2, count)) * side
    draws = rng.random((steps, 4))
    logs = np.log(draws[:, 3] + 1e-300)
    history = np.empty(steps)
    log_za = np.log(activity * area)

    def energy(px, py, others):
        dx = np.abs(pos[0, :others] - px)
        dy = np.abs(pos[1, :others] - py)
        dx = np.minimum(dx, side - dx)
        dy = np.minimum(dy, side - dy)
        r2 = dx * dx + dy * dy
        r2 = r2[r2 < cut2] + 1e-18
        direct = np.sum(1 / np.sqrt(r2) - 1 / np.sqrt(r2 + 4 * z * z))
        return length * direct + tail * others

    for k in range(steps):
        choose, a, b, _ = draws[k]
        if choose < 0.5:
            px, py = a * side, b * side
            if logs[k] < log_za - np.log(count + 1) - energy(px, py, count):
                pos[0, count], pos[1, count] = px, py
                count += 1
        elif count > 0:
            j = int(a * count)
            px, py = pos[0, j], pos[1, j]
            pos[:, j] = pos[:, count - 1]
            pos[0, count - 1], pos[1, count - 1] = px, py
            cost = energy(px, py, count - 1)
            if logs[k] < np.log(count) - log_za + cost:
                count -= 1
        history[k] = count
    kept = history[steps // 5:]
    blocks = np.array([part.mean() for part in np.array_split(kept, 10)])
    return kept.mean() / area, blocks.std(ddof=1) / np.sqrt(10) / area


weak_length, weak_depth = 0.03, 4.0
weak_scale = 1.0 / (4.0 * np.pi * weak_length * weak_depth)
weak_activity = 10.0
n_weak = weak_scale * lambertw(weak_activity / weak_scale).real
mc_weak, err_weak = discrete_density(weak_activity, weak_length, weak_depth,
                                     20.0, 250, 100000, 11)
assert abs(mc_weak / n_weak - 1.0) < 0.03   # sampling and weak correlations
n_mc, err_mc = discrete_density(sites * np.exp(-g / kT), coulomb_length,
                                depth, 36.0, 60, 100000, 12)
assert n_mc > n + 3.0 * err_mc

# Vacancies allowed in several planes, coupled by the mean potential.
# The planes hold 20 oxygen sites per nm^3, about a third of the number in
# hafnium oxide; with more sites the total shift is larger.
planes = np.arange(0.5, film + 0.01, 0.5)
coupling = 4.0 / (eps * kT) * np.minimum.outer(planes, planes)
inverse = np.linalg.inv(coupling)
free_n = sites * np.exp(-(g_far - image_energy(planes)) / kT)
y = np.zeros(len(planes))
for _ in range(100):
    occupied = free_n * np.exp(-y)
    y -= np.linalg.solve(inverse + np.diag(occupied), inverse @ y - occupied)
n_planes = free_n * np.exp(-y)
assert np.max(np.abs(coupling @ n_planes - y)) < 1e-7
n_same = n_planes[np.argmin(np.abs(planes - depth))]
shift_planes = 2.0 / eps * np.sum(n_planes * planes)
assert n_same < n

# Other neglected effects
n_ground = lambert_density(g, kT, d_ground)
assert n_ground > n
tf_length = 0.05
d_metal = depth + eps_r * tf_length
n_metal = lambert_density(g, kT, d_metal)
n_block = root_density(g, blocking=True)
level = 1.0
single_ratio = 2.0 * np.exp(-(level - shift) / kT)
barrier, mass, attempt = 1.5, 0.2, 1e13
decay = np.sqrt(2 * mass * const.m_e * barrier * const.e) / const.hbar * 1e-9
tunnel_time = np.exp(2.0 * decay * depth) / attempt
cool = 400.0
n_cool = lambert_density(g, KB * cool, depth)
to_cm = 1e14


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("relative permittivity", eps_r)
show("depth d", depth, "nm")
show("anneal temperature", temperature, "K")
show("thermal energy kT", kT, "eV")
show("site density M", sites, "nm^-2")
show("free energy before image term", g_far, "eV")
show("image energy (lowers g)", image_energy(depth), "eV")
show("free energy g", g, "eV")
show("density scale n*", n_star, "nm^-2")
show("density without feedback", sites * np.exp(-g / kT), "nm^-2")
show("Lambert argument x", x_arg)
show("W0(x)", W)
show("ln x - ln ln x", np.log(x_arg) - np.log(np.log(x_arg)))
show("vacancy density n", n, "nm^-2")
show("vacancy density n, converted", n * to_cm, "cm^-2")
show("density by direct minimization", n_min, "nm^-2")
show("site fraction n/M", n / sites)
show("work-function shift (downward)", shift, "eV")
show("field between gate and plane", shift / depth * 10, "MV/cm")
show("slope dPhi_eff/dPhi0, numerical", slope_num)
show("slope 1/(1+W)", 1 / (1 + W))
show("d ln n / d ln p, numerical", p_slope)
for change in (-0.4, -0.2, 0.2, 0.4):
    m = root_density(g - 2 * change)
    print(f"Phi0 change {change:+.1f} eV: n = {m:.4g} nm^-2, "
          f"shift = {unit_step * m:.4g} eV")
m = root_density(g + 0.5 * kT * np.log(10))
show("shift at tenfold oxygen pressure", unit_step * m, "eV")
show("patch sum: mean number", mean_number)
show("patch sum: number variance", variance)
print(f"weak coupling: MC/mean field = {mc_weak / n_weak:.4f} "
      f"+- {err_weak / n_weak:.4f}")
show("Coulomb length of a vacancy pair", coulomb_length, "nm")
print(f"example MC density (error likely low): {n_mc:.4f} +- {err_mc:.4f} nm^-2")
show("example MC / mean-field density", n_mc / n)
show("work-function shift from MC", 2 * n_mc * depth / eps, "eV")
print(f"planes allowed: {len(planes)}, from {planes[0]:.1f} "
      f"to {planes[-1]:.1f} nm")
show("density at d with all planes", n_same, "nm^-2")
show("total shift with all planes", shift_planes, "eV")
print(f"film {film:.1f} nm, interlayer {interlayer:.1f} nm "
      f"(permittivity {eps_inter:.1f})")
show("electrical stack thickness", t_electrical, "nm")
show("feedback depth, grounded substrate", d_ground, "nm")
show("density, grounded substrate", n_ground, "nm^-2")
show("flat-band shift of that density", 2 * n_ground * depth / eps, "eV")
show("Thomas-Fermi length of gate", tf_length, "nm")
show("density with gate penetration", n_metal, "nm^-2")
show("shift with gate penetration", 2 * n_metal * d_metal / eps, "eV")
show("density with site blocking", n_block, "nm^-2")
show("2+/1+ level above gate Fermi level, no dipole", level, "eV")
show("ratio of 1+ to 2+ vacancies", single_ratio, "", 2)
print(f"tunnel barrier {barrier} eV, mass {mass} m_e, "
      f"attempt rate {attempt:.0e} s^-1")
show("electron tunnelling time", tunnel_time, "s", 2)
show("lower temperature", cool, "K")
show("shift if re-equilibrated there", 2 * n_cool * depth / eps, "eV")
print("no test failed")
```

Output:

```
relative permittivity: 20
depth d: 1.5 nm
anneal temperature: 1300 K
thermal energy kT: 0.112 eV
site density M: 10 nm^-2
free energy before image term: 0.15 eV
image energy (lowers g): 0.048 eV
free energy g: 0.102 eV
density scale n*: 0.02064 nm^-2
density without feedback: 4.023 nm^-2
Lambert argument x: 195
W0(x): 3.909
ln x - ln ln x: 3.61
vacancy density n: 0.08068 nm^-2
vacancy density n, converted: 8.068e+12 cm^-2
density by direct minimization: 0.08068 nm^-2
site fraction n/M: 0.008068
work-function shift (downward): 0.219 eV
field between gate and plane: 1.46 MV/cm
slope dPhi_eff/dPhi0, numerical: 0.2037
slope 1/(1+W): 0.2037
d ln n / d ln p, numerical: -0.1018
Phi0 change -0.4 eV: n = 0.002783 nm^-2, shift = 0.007555 eV
Phi0 change -0.2 eV: n = 0.02848 nm^-2, shift = 0.0773 eV
Phi0 change +0.2 eV: n = 0.1426 nm^-2, shift = 0.3871 eV
Phi0 change +0.4 eV: n = 0.2085 nm^-2, shift = 0.5658 eV
shift at tenfold oxygen pressure: 0.169 eV
patch sum: mean number: 807.1
patch sum: number variance: 164.4
weak coupling: MC/mean field = 1.0006 +- 0.0020
Coulomb length of a vacancy pair: 2.571 nm
example MC density (error likely low): 0.1004 +- 0.0001 nm^-2
example MC / mean-field density: 1.245
work-function shift from MC: 0.2725 eV
planes allowed: 6, from 0.5 to 3.0 nm
density at d with all planes: 0.01422 nm^-2
total shift with all planes: 0.3529 eV
film 3.0 nm, interlayer 1.0 nm (permittivity 3.9)
electrical stack thickness: 8.128 nm
feedback depth, grounded substrate: 1.223 nm
density, grounded substrate: 0.09484 nm^-2
flat-band shift of that density: 0.2574 eV
Thomas-Fermi length of gate: 0.05 nm
density with gate penetration: 0.05349 nm^-2
shift with gate penetration: 0.242 eV
density with site blocking: 0.08054 nm^-2
2+/1+ level above gate Fermi level, no dipole: 1 eV
ratio of 1+ to 2+ vacancies: 0.0019
tunnel barrier 1.5 eV, mass 0.2 m_e, attempt rate 1e+13 s^-1
electron tunnelling time: 4.5e-10 s
lower temperature: 400 K
shift if re-equilibrated there: 0.05567 eV
no test failed
```
